# Configurational entropy and stability of an equal-composition random alloy: a program that tests the result

```python
"""
Result under test: a random A(0.5)B(0.5) alloy has configurational entropy
k ln 2 per mixing site, so at 1000 K its free energy falls by kT ln 2 ~ 60 meV.

Symbols: N sites, W arrangements, x composition, T temperature, k Boltzmann
constant, omega = z*w interaction parameter (z neighbours, w cost of one unlike
pair), K = w/(2kT), c = mean product of neighbouring spins (+1 for A, -1 for B).
Example: In0.5Ga0.5As on InP; all material parameters are rough typical values.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.optimize import minimize_scalar

rng = np.random.default_rng(12)
k_mev = const.k / const.e * 1000.0            # meV/K
T = 1000.0
kT = k_mev * T
ln2 = math.log(2.0)
gain = kT * ln2

# ---- Counting: enumerate every occupation of 16 sites
states = np.arange(2**16)
spins16 = 2 * ((states[:, None] >> np.arange(16)) & 1) - 1
count16 = int(np.sum(spins16.sum(axis=1) == 0))
assert count16 == math.factorial(16) // math.factorial(8)**2

# ---- Bounds on the entropy per site, from exact integers


def site_entropy(x):
    return -x * math.log(x) - (1 - x) * math.log(1 - x)


finite_entropy = {}
for n_sites in (16, 100, 1000, 10000):
    for x in (0.5, 0.25):
        exact = math.log(math.comb(n_sites, int(n_sites * x))) / n_sites
        upper = site_entropy(x)
        assert upper - math.log(n_sites + 1) / n_sites <= exact <= upper
        if x == 0.5:
            finite_entropy[n_sites] = exact
assert abs(finite_entropy[10000] - ln2) < 1e-3
best = minimize_scalar(lambda x: -site_entropy(x), bounds=(0.01, 0.99),
                       method="bounded")
assert abs(best.x - 0.5) < 1e-4
assert abs(gain - 60.0) < 1.0

# ---- fcc cation lattice: integer coordinates with an even sum
cells = 12
side = 2 * cells
grid = np.indices((side, side, side)).reshape(3, -1).T
sites = grid[grid.sum(axis=1) % 2 == 0]
n_fcc = len(sites)
index = -np.ones((side, side, side), dtype=int)
index[tuple(sites.T)] = np.arange(n_fcc)
shifts = [(a, b, c) for a in (-1, 0, 1) for b in (-1, 0, 1)
          for c in (-1, 0, 1) if abs(a) + abs(b) + abs(c) == 2]
neighbours = np.array([index[tuple(((sites + s) % side).T)] for s in shifts])
z = len(shifts)
assert z == 12 and neighbours.min() >= 0
parity = (sites % 2) @ np.array([4, 2, 1])
groups = [np.flatnonzero(parity == p) for p in np.unique(parity)]
group_neighbours = [neighbours[:, g] for g in groups]
for p, near in enumerate(group_neighbours):   # no neighbours within a group
    assert not np.isin(near, groups[p]).any()
common = len(set(neighbours[:, 0]) & set(neighbours[:, neighbours[0, 0]]))
assert common == 4

# ---- Mixing enthalpy from unlike pairs in random arrangements
omega = 120.0                                # meV per cation site, rough
w = omega / z
enthalpy = omega / 4
spins = np.ones(n_fcc)
spins[: n_fcc // 2] = -1
sampled = []
for _ in range(20):
    s = rng.permutation(spins)
    unlike_per_site = np.mean(np.sum(s[neighbours] != s, axis=0)) / 2
    sampled.append(w * unlike_per_site)
sampled_enthalpy = float(np.mean(sampled))
assert abs(sampled_enthalpy / enthalpy - 1) < 0.01

# ---- Critical temperature from the curvature of the counting entropy


def counted_entropy(x, n=10**6):
    return (math.lgamma(n + 1) - math.lgamma(n * x + 1)
            - math.lgamma(n * (1 - x) + 1)) / n


h = 0.01
curvature_s = (counted_entropy(0.5 + h) - 2 * counted_entropy(0.5)
               + counted_entropy(0.5 - h)) / h**2
curvature_h = omega * ((0.5 + h) * (0.5 - h) * 2 - 0.5) / h**2
T_numeric = curvature_h / (k_mev * curvature_s)
T_critical = omega / (2 * k_mev)
assert abs(T_numeric / T_critical - 1) < 1e-3

# ---- Entropy lost to short-range order


def order_loss(couplings, correlations, bonds_per_site):
    area = simpson(correlations, x=couplings)
    return bonds_per_site * (couplings[-1] * correlations[-1] - area)


# Check the formula by full enumeration of a periodic 4 x 4 square lattice
square = spins16.reshape(-1, 4, 4)
bond_sum = (square * np.roll(square, 1, axis=1)
            + square * np.roll(square, 1, axis=2)).sum(axis=(1, 2))
test_K = np.linspace(0, 0.2, 21)
test_c = []
for coupling in test_K:
    prob = np.exp(coupling * bond_sum)
    prob /= prob.sum()
    test_c.append(float(prob @ bond_sum) / 32)
direct_loss = ln2 + float(prob @ np.log(prob)) / 16
assert abs(order_loss(test_K, np.array(test_c), 2) / direct_loss - 1) < 1e-3


def fcc_correlation(coupling, sweeps=1200, discard=60):
    s = rng.choice([-1.0, 1.0], size=n_fcc)
    total = 0.0
    for step in range(sweeps + discard):
        for g, near in zip(groups, group_neighbours):
            field = s[near].sum(axis=0)
            up = 1 / (1 + np.exp(-2 * coupling * field))
            s[g] = np.where(rng.random(len(g)) < up, 1.0, -1.0)
        if step >= discard:
            total += np.mean(s * s[neighbours].sum(axis=0)) / z
    return total / sweeps


K = w / (2 * kT)
K_values = np.linspace(0, K, 5)
c_values = np.array([0.0] + [fcc_correlation(q) for q in K_values[1:]])
half = K / 2
series_half = half + 4 * half**2
# The series omits cubic terms, about two per cent here, plus sampling noise
assert abs(c_values[2] / series_half - 1) < 0.06
sro_entropy = kT * order_loss(K_values, c_values, z / 2)
sro_energy = -kT * (z / 2) * 2 * K * c_values[-1] / 2
sro_free = sro_energy + sro_entropy
sro_leading = kT * (z / 4) * K**2
assert sro_entropy > 0 and sro_free < 0

# ---- Finite region: a cube of edge 10 nm
a_inas, a_gaas, a_inp = 0.606, 0.565, 0.587   # nm, rough
a_alloy = (a_inas + a_gaas) / 2
edge = 10.0
n_cube = 2 * round(2 * (edge / a_alloy)**3)
finite_loss = kT * (ln2 - math.log(math.comb(n_cube, n_cube // 2)) / n_cube)
assert 0 < finite_loss < kT * math.log(n_cube + 1) / n_cube

# ---- Vibrations: six modes per cation-anion pair, all softened by 1%
phonon = 25.0                                # meV, rough


def mode_free_energy(quantum):
    return quantum / 2 + kT * math.log(1 - math.exp(-quantum / kT))


vibration = 6 * (mode_free_energy(0.99 * phonon) - mode_free_energy(phonon))
assert abs(vibration / (6 * kT * math.log(0.99)) - 1) < 0.02

# ---- Strain energy per cation site on a (001) InP substrate
C11, C12 = 100.0, 50.0                       # GPa, rough
M = C11 + C12 - 2 * C12**2 / C11


def strain_energy(a_free):
    strain = a_inp / a_free - 1
    joule = M * 1e9 * strain**2 * (a_free * 1e-9)**3 / 4
    return joule / const.e * 1000


def elastic_density(normal, plane):
    return (C11 * (2 * plane**2 + normal**2) / 2
            + C12 * (plane**2 + 2 * plane * normal))


plane = a_inp / a_gaas - 1
relaxed = minimize_scalar(lambda e: elastic_density(e, plane))
assert abs(relaxed.fun / (M * plane**2) - 1) < 1e-6
strain_alloy = strain_energy(a_alloy)
strain_parts = (strain_energy(a_inas) + strain_energy(a_gaas)) / 2

# ---- Output
print(f"Boltzmann constant: {k_mev:.6f} meV/K")
print(f"Temperature: {T:.0f} K;  kT: {kT:.3f} meV")
print(f"ln 2: {ln2:.6f};  entropy per site: {k_mev*ln2:.6f} meV/K")
print(f"Free-energy gain kT ln 2: {gain:.2f} meV per mixing site")
print(f"Same gain: {gain/1000*const.e*const.N_A/1000:.3f} kJ/mol of sites")
print(f"Same gain per atom of (In,Ga)As: {gain/2:.2f} meV")
print(f"Arrangements of 8 A and 8 B on 16 sites: {count16}")
for n_sites, value in finite_entropy.items():
    low = ln2 - math.log(n_sites + 1) / n_sites
    print(f"N = {n_sites}: (ln W)/N = {value:.6f}, lower bound {low:.6f}")
print(f"Entropy at x = 0.25: {site_entropy(0.25):.6f} k per site")
print(f"Interaction parameter: {omega:.0f} meV;  w: {w:.1f} meV")
print(f"Mixing enthalpy at x = 0.5: {enthalpy:.2f} meV per site")
print(f"Enthalpy from random fcc samples: {sampled_enthalpy:.2f} meV")
for temp in (1000.0, 900.0, 300.0):
    term = k_mev * temp * ln2
    print(f"{temp:.0f} K: T*S = {term:.2f} meV, "
          f"Delta F = {enthalpy-term:+.2f} meV per site")
print(f"Delta F is zero at: {enthalpy/(k_mev*ln2):.0f} K")
print(f"Mean-field critical temperature: {T_critical:.0f} K")
print(f"Critical temperature from finite differences: {T_numeric:.0f} K")
print(f"Coupling K at 1000 K: {K:.5f}")
print(f"Correlation c at K/2, Monte Carlo: {c_values[2]:.4f}")
print(f"Correlation c at K/2, series: {series_half:.4f}")
print(f"Correlation c at K, Monte Carlo: {c_values[-1]:.4f}")
print(f"Short-range order, loss of T*S: {sro_entropy:.2f} meV per site")
print(f"Same loss, leading order in K: {sro_leading:.2f} meV per site")
print(f"Short-range order, energy change: {sro_energy:+.2f} meV per site")
print(f"Short-range order, net change of F: {sro_free:+.2f} meV per site")
print(f"Cation sites in a {edge:.0f} nm cube: {n_cube}")
print(f"Finite-size loss of T*S in the cube: {finite_loss:.3f} meV per site")
print(f"Phonon quantum: {phonon:.0f} meV")
print(f"F change for 1% phonon softening: {vibration:+.2f} meV per site")
print(f"Lattice constants InAs, GaAs, InP: {a_inas}, {a_gaas}, {a_inp} nm")
print(f"C11, C12, biaxial modulus M: {C11:.0f}, {C12:.0f}, {M:.0f} GPa")
print(f"Strain InAs, GaAs, alloy on InP: {100*(a_inp/a_inas-1):+.2f}, "
      f"{100*(a_inp/a_gaas-1):+.2f}, {100*(a_inp/a_alloy-1):+.2f} %")
print(f"Strain energy of the alloy on InP: {strain_alloy:.2f} meV per site")
print(f"Strain energy of clamped InAs + GaAs: {strain_parts:.2f} meV per site")
print(f"Clamping shifts Delta F by: {strain_alloy-strain_parts:+.2f} meV")
print("checks complete")
```

Printed output:

```
Boltzmann constant: 0.086173 meV/K
Temperature: 1000 K;  kT: 86.173 meV
ln 2: 0.693147;  entropy per site: 0.059731 meV/K
Free-energy gain kT ln 2: 59.73 meV per mixing site
Same gain: 5.763 kJ/mol of sites
Same gain per atom of (In,Ga)As: 29.87 meV
Arrangements of 8 A and 8 B on 16 sites: 12870
N = 16: (ln W)/N = 0.591416, lower bound 0.516071
N = 100: (ln W)/N = 0.667838, lower bound 0.646996
N = 1000: (ln W)/N = 0.689467, lower bound 0.686238
N = 10000: (ln W)/N = 0.692664, lower bound 0.692226
Entropy at x = 0.25: 0.562335 k per site
Interaction parameter: 120 meV;  w: 10.0 meV
Mixing enthalpy at x = 0.5: 30.00 meV per site
Enthalpy from random fcc samples: 30.01 meV
1000 K: T*S = 59.73 meV, Delta F = -29.73 meV per site
900 K: T*S = 53.76 meV, Delta F = -23.76 meV per site
300 K: T*S = 17.92 meV, Delta F = +12.08 meV per site
Delta F is zero at: 502 K
Mean-field critical temperature: 696 K
Critical temperature from finite differences: 696 K
Coupling K at 1000 K: 0.05802
Correlation c at K/2, Monte Carlo: 0.0330
Correlation c at K/2, series: 0.0324
Correlation c at K, Monte Carlo: 0.0784
Short-range order, loss of T*S: 1.30 meV per site
Same loss, leading order in K: 0.87 meV per site
Short-range order, energy change: -2.35 meV per site
Short-range order, net change of F: -1.05 meV per site
Cation sites in a 10 nm cube: 19928
Finite-size loss of T*S in the cube: 0.022 meV per site
Phonon quantum: 25 meV
F change for 1% phonon softening: -5.23 meV per site
Lattice constants InAs, GaAs, InP: 0.606, 0.565, 0.587 nm
C11, C12, biaxial modulus M: 100, 50, 100 GPa
Strain InAs, GaAs, alloy on InP: -3.14, +3.89, +0.26 %
Strain energy of the alloy on InP: 0.21 meV per site
Strain energy of clamped InAs + GaAs: 38.40 meV per site
Clamping shifts Delta F by: -38.20 meV
checks complete
```
